**Band unfolding weights in a plane-wave basis**

For a supercell A = M a with N = |det M| and states |Km⟩ = Σ_G C_m(G)|K+G⟩, the weight on a primitive wavevector k, P_m(k) = Σ_n |⟨kn|Km⟩|², equals Σ_g |C_m(k−K+g)|², where g runs over primitive reciprocal vectors. It obeys Σ_i P_m(k_i) = 1 over the N folding points and Σ_m P_m(k) = N_PW(k), the number of plane waves with |k+g|² below the cutoff. The program asserts the coset count and character orthogonality for three 3D supercells and, for a 2D triangular lattice of Gaussian wells with one deeper well per √3×√3 cell (Rydberg units), that the coset sum agrees with real-space overlaps against two different primitive references and with the translation-operator formula. It also asserts both sum rules, the band-resolved rule, the first and second energy moments, the vanishing overlap for k not congruent to K, 0 or 1 weights in the perfect supercell, the second-order weight loss with a third-order remainder, and the behaviour of the degenerate zone-corner pair at K = 0. The output gives weights 0.904, 0.049 and 0.047 for the lowest state and full sums of 55, 51 and 50 at 30 Ry, which drop to 36, 33 and 33 at 20 Ry while the weights of the lowest four states change by 2.3e-07 at most. At K = 0 a defect of 0.001 Ry already gives each state of the split pair a weight of one half on each of the two zone corners.

## Program and output

```python
# Band unfolding in a plane-wave basis (Rydberg units, H = -Laplacian + V).
# Supercell A = M a, N = |det M|, reciprocal bases b (primitive), B = M^-T b.
# Supercell state |Km> = sum_G C_m(G)|K+G>, primitive Bloch states |kn>.
# Under test: P_m(k) = sum_n |<kn|Km>|^2 = sum_g |C_m(k-K+g)|^2 (one coset),
#   sum_i P_m(k_i) = 1,  sum_m P_m(k) = N_PW(k),  plus moments and limits.
# Model: 2D triangular lattice of wells -D exp(-r^2/sigma^2), one well per
# sqrt3 x sqrt3 supercell deeper by delta. Vbar = translation average of V,
# dV = V - Vbar. Overlaps are done by real-space quadrature.
import itertools
import numpy as np
from scipy.constants import physical_constants
RY_EV = physical_constants["Rydberg constant times hc in eV"][0]

def box(lo, hi, d):
    return np.array(list(itertools.product(range(lo, hi), repeat=d)))

def is_int(x):
    return np.all(np.abs(x - np.round(x)) < 1e-9, axis=-1)

def coset_reps(mat):
    """representatives of Z^d modulo the row lattice of mat, by enumeration"""
    n = abs(round(np.linalg.det(mat)))
    ls = box(0, n, len(mat))
    keys = np.round(ls @ np.linalg.inv(mat) * n).astype(int) % n
    seen = {}
    for l, key in zip(ls, keys):
        seen.setdefault(tuple(key), l)
    return np.array(list(seen.values()))

# index and character orthogonality for 3D supercells of an oblique lattice
a3 = np.array([[4.0, 0.3, 0.1], [1.1, 5.0, -0.4], [0.7, 0.9, 6.0]])
for m3 in ([[1, 1, 0], [0, 2, 1], [1, 0, 3]], [[-1, 1, 1], [1, -1, 1], [1, 1, -1]],
           [[2, 1, 0], [0, 3, 0], [1, 1, 2]]):
    m3 = np.array(m3)
    n3 = abs(round(np.linalg.det(m3)))
    B3 = 2 * np.pi * np.linalg.inv(m3 @ a3).T
    G3, r3 = coset_reps(m3.T) @ B3, coset_reps(m3) @ a3
    assert len(G3) == n3 and len(r3) == n3
    chi = np.exp(1j * G3 @ r3.T)
    assert np.allclose(chi @ chi.conj().T / n3, np.eye(n3), atol=1e-12)

alat, sigma, D0, delta, ecut = 5.0, 1.5, 1.0, 0.5, 30.0
a = alat * np.array([[1, 0], [0.5, np.sqrt(3) / 2]])
M = np.array([[1, 1], [-1, 2]])
A = M @ a
b, B = 2 * np.pi * np.linalg.inv(a).T, 2 * np.pi * np.linalg.inv(A).T
assert np.allclose(B, np.linalg.inv(M).T @ b)
om_p, om_s = abs(np.linalg.det(a)), abs(np.linalg.det(A))
rj = coset_reps(M) @ a          # rj[0] = 0 is the defect site
N = len(rj)

def v_super(G, dlt):
    dep = np.array([D0 + dlt] + [D0] * (N - 1))
    form = np.pi * sigma**2 / om_s * np.exp(-(G**2).sum(-1) * sigma**2 / 4)
    return -form * (np.exp(-1j * G @ rj.T) @ dep)

def solve_super(K, dlt, ec=ecut):
    n = box(-12, 13, 2)
    n = n[((K + n @ B)**2).sum(1) < ec]
    q = K + n @ B
    H = np.diag((q**2).sum(1)) + v_super(q[:, None] - q[None], dlt)
    E, C = np.linalg.eigh(H)
    return n, q, E, C, H

def solve_prim(k, depth, sig=sigma, ec=ecut):
    q = k + box(-9, 10, 2) @ b
    q = q[(q**2).sum(1) < ec]
    d2 = ((q[:, None] - q[None])**2).sum(-1)
    H = np.diag((q**2).sum(1)) - depth * np.pi * sig**2 / om_p * np.exp(-d2 * sig**2 / 4)
    e, c = np.linalg.eigh(H)
    return q, e, c

def coset_mask(n, K, k):
    n0 = np.round((k - K) @ np.linalg.inv(B))
    return is_int((n - n0) @ np.linalg.inv(M).T)

def weight(n, C, K, k):
    return (abs(C[coset_mask(n, K, k)])**2).sum(0)

def fold_points(n, q, K):
    ks = []
    for k in q[np.argsort((q**2).sum(1))]:
        if not any(is_int((k - p) @ a.T / (2 * np.pi)) for p in ks):
            ks.append(k)
    return ks

ng = 30
pts = box(0, ng, 2) / ng @ A
def wave(q, C, r=pts):
    return np.exp(1j * r @ q.T) @ C
def overlap(u, v):
    return u.conj().T @ v / len(u)
def v_real(dlt, averaged=False):
    l = box(-5, 9, 2)
    dep = D0 + (dlt / N * np.ones(len(l)) if averaged else dlt * is_int(l @ np.linalg.inv(M)))
    d2 = ((pts[:, None] - (l @ a)[None])**2).sum(-1)
    return -np.exp(-d2 / sigma**2) @ dep

V, Vbar = v_real(delta), v_real(delta, True)
dV = V - Vbar
Gt = box(-3, 4, 2) @ B
assert np.allclose(np.exp(-1j * Gt @ pts.T) @ V / ng**2, v_super(Gt, delta), atol=1e-12)
prim = is_int(box(-3, 4, 2) @ np.linalg.inv(M).T)
dVG = np.exp(-1j * Gt @ pts.T) @ dV / ng**2
assert abs(dVG[prim]).max() < 1e-12 and abs(dVG[~prim]).max() > 1e-2

K = np.array([0.1, 0.25]) @ B
n, q, E, C, H = solve_super(K, delta)
ks = fold_points(n, q, K)
assert len(ks) == N
psi = wave(q, C)
P = np.array([weight(n, C, K, k) for k in ks])
Dbar = D0 + delta / N
Pdef, npw, kin, ebar, var, inlow = [], [], [], [], [], []
for i, k in enumerate(ks):
    qp, e, c = solve_prim(k, Dbar)
    phi = wave(qp, c)
    w = abs(overlap(phi, psi))**2
    Pdef.append(w.sum(0))
    assert np.allclose(w.sum(0), P[i], atol=1e-11)                  # definition
    q2, _, c2 = solve_prim(k + b[0], -2.0, 1.0)                     # other reference, k+g
    assert np.allclose((abs(overlap(wave(q2, c2), psi))**2).sum(0), P[i], atol=1e-11)
    pt = sum(np.exp(-1j * k @ r) * (psi.conj() * wave(q, C, pts + r)).mean(0) for r in rj) / N
    assert np.allclose(pt, P[i], atol=1e-11)                        # translations
    assert abs(P[i].sum() - len(qp)) < 1e-9                         # trace rule
    assert np.allclose(w.sum(1), 1, atol=1e-11)                     # band-resolved rule
    assert abs(P[i] @ E - ((qp**2).sum() + len(qp) * V.mean())) < 1e-8
    assert np.allclose(w @ E, e, atol=1e-10)                        # first moment
    s2 = w[0] @ E**2 - (w[0] @ E)**2
    # equal up to components of dV*phi beyond the cutoff
    assert abs(s2 - (abs(phi[:, 0])**2 * dV**2).mean()) < 1e-6
    npw.append(len(qp)); kin.append((qp**2).sum()); ebar.append(e[0])
    var.append(s2); inlow.append(w[0, :N].sum())
assert np.allclose(np.sum(Pdef, 0), 1, atol=1e-11)                  # normalisation rule
assert abs(P[:, :N].sum(1) - 1).max() > 1e-5                        # partial sum not integer

# k not congruent to K: overlap vanishes over the common (doubled) cell
pts2 = np.vstack([pts, pts + A[0]])
qo, _, co = solve_prim(K + B[0] / 2, D0)
assert abs(overlap(wave(qo, co), psi)).max() > 1e-2
assert abs(overlap(wave(qo, co, pts2), wave(q, C, pts2))).max() < 1e-12

# cutoff: weights converge, trace does not
n2, q2, E2, C2, _ = solve_super(K, delta, 20.0)
P2 = np.array([weight(n2, C2, K, k) for k in ks])
dcut = abs(P2[:, :4] - P[:, :4]).max()
assert dcut < 1e-5 and np.all(P2.sum(1) < P.sum(1) - 5)

# perfect supercell
n0, q0, E0, C0, _ = solve_super(K, 0.0)
for k in ks:
    w0 = weight(n0, C0, K, k)[:15]
    assert np.minimum(w0, abs(1 - w0)).max() < 1e-8
    sel = E0[:15][w0 > 0.5]
    assert np.allclose(sel, solve_prim(k, D0)[1][:len(sel)], atol=1e-10)

def loss(dlt):
    dv = v_real(dlt) - v_real(dlt, True)
    qa, ea, ca = solve_prim(ks[0], D0 + dlt / N)
    right = dv * wave(qa, ca[:, 0])
    second = 0.0
    for k in ks[1:]:
        qb, eb, cb = solve_prim(k, D0 + dlt / N)
        second += (abs(overlap(wave(qb, cb), right))**2 / (ea[0] - eb)**2).sum()
    ns, _, _, Cs, _ = solve_super(K, dlt)
    return 1 - weight(ns, Cs, K, ks[0])[0], second
x1, s1 = loss(0.01)
x2, s2 = loss(0.02)
rel1, rel2 = s1 / x1 - 1, s2 / x2 - 1
assert abs(rel1) < 0.05 and 1.7 < rel2 / rel1 < 2.3   # remainder is third order
xb, sb = loss(delta)

# zone centre: the two valleys fold onto K = 0
Z = np.zeros(2)
nz, qz, Ez, Cz, Hz = solve_super(Z, 0.0)
kz = fold_points(nz, qz, Z)
assert abs(Ez[1] - Ez[2]) < 1e-11 and Ez[3] - Ez[2] > 1e-2
mk = coset_mask(nz, Z, kz[1])
pair = Cz[:, 1:3]
pure = pair @ np.linalg.eigh(pair[mk].conj().T @ pair[mk])[1]
assert np.allclose(weight(nz, pure, Z, kz[1]), [0, 1], atol=1e-9)
th = np.pi / 6
rot = pure @ np.array([[np.cos(th), -np.sin(th)], [np.sin(th), np.cos(th)]])
assert abs(Hz @ rot - Ez[1] * rot).max() < 1e-10
qv, ev, cv = solve_prim(kz[1], D0)
wrot = (abs(overlap(wave(qv, cv), wave(qz, rot)))**2).sum(0)
assert abs(wrot.sum() - 1) < 1e-9 and abs(wrot[0] - np.sin(th)**2) < 1e-9
_, _, Ew, Cw, _ = solve_super(Z, 1e-3)
Pw = np.array([weight(nz, Cw, Z, k) for k in kz])
assert abs(Pw[1:, 1:3] - 0.5).max() < 1e-4
_, _, Ed, Cd, _ = solve_super(Z, delta)
Pd = np.array([weight(nz, Cd, Z, k) for k in kz])
assert np.diff(Ed[:4]).min() > 1e-4 and abs(Pd[1, :3] - Pd[2, :3]).max() < 1e-9

f = lambda x, d=6: " ".join(f"{v:.{d}f}" for v in x)
print(f"a = {alat} bohr, sigma = {sigma} bohr, D = {D0} Ry, delta = {delta} Ry")
print(f"Ecut = {ecut} Ry, M = {M.tolist()}, N = {N}")
print(f"areas: primitive {om_p:.4f}, supercell {om_s:.4f} bohr^2")
print(f"|b| = {np.linalg.norm(b[0]):.5f}, |B| = {np.linalg.norm(B[0]):.5f} 1/bohr")
print(f"B1 = ({f(B[0],5)}), B2 = ({f(B[1],5)}) 1/bohr")
print(f"mean depth Dbar = {Dbar:.6f} Ry")
print(f"V(0) = {V.mean():.6f}, V(b1) = {v_super(b[0], delta).real:.6f}, "
      f"V(B1) = {v_super(B[0], delta).real:.6f} Ry")
print(f"K = 0.1 B1 + 0.25 B2 = ({f(K,5)}) 1/bohr; supercell PWs = {len(q)}")
for i, k in enumerate(ks):
    gi = np.round((k - K) @ np.linalg.inv(B)).astype(int).tolist()
    print(f"k{i+1} = K + {gi}.B = ({f(k,5)}) 1/bohr, |k|^2 = {k @ k:.5f} Ry")
print("state m: E (Ry) | P(k1) P(k2) P(k3) | sum")
for m in range(6):
    print(f"m={m+1}: {E[m]:.6f} | {f(P[:, m])} | {P[:, m].sum():.6f}")
print(f"E1 E2 E3 = {f(E[:3] * RY_EV, 4)} eV")
for i, k in enumerate(ks):
    top = np.sort(abs(C[coset_mask(n, K, k), 0])**2)[::-1][:3]
    print(f"m=1 largest |C|^2 in coset of k{i+1}: {f(top)}")
print(f"sum_m P(k_i), all m: {f(P.sum(1))}; N_PW = {npw}")
print(f"estimate area*Ecut/(4 pi) = {om_p * ecut / (4 * np.pi):.2f}")
print(f"sum_m P(k_i) at Ecut = 20 Ry: {f(P2.sum(1), 4)}")
print(f"max change of P, m<=4, Ecut 20 vs 30 Ry: {dcut:.1e}")
print(f"sum over m<=3 of P(k_i): {f(P[:, :N].sum(1))}; total {P[:, :N].sum():.6f}")
print(f"sum over m<=3 of |<k_i,1|Km>|^2: {f(inlow)}")
print(f"sum_m P E_m: {f(P @ E, 4)} Ry")
print(f"sum_g |k+g|^2: {f(kin, 4)} Ry")
print(f"band 1 of Vbar = first moment: {f(ebar)} Ry")
print(f"band 1 variance <dV^2>: {f(var)} Ry^2")
print(f"band 1 rms width: {f(np.sqrt(var), 5)} Ry = {f(np.sqrt(var) * RY_EV, 4)} eV")
print(f"perfect supercell lowest E at K: {f(E0[:4])} Ry")
print(f"1-P_1(k1), delta 0.01 Ry: full {x1:.5e}, 2nd order {s1:.5e}, rel {rel1:.4f}")
print(f"1-P_1(k1), delta 0.02 Ry: full {x2:.5e}, 2nd order {s2:.5e}, rel {rel2:.4f}")
print(f"1-P_1(k1), delta 0.5 Ry: full {xb:.6f}, 2nd order {sb:.6f}")
print(f"K=0 perfect: E1..E4 = {f(Ez[:4])} Ry")
print(f"K=0 perfect, pair rotated by 30 deg: valley weights {f(wrot)}")
print(f"K=0 delta 0.001 Ry: E3-E2 = {Ew[2] - Ew[1]:.4e} Ry")
print(f"K=0 delta 0.001 Ry: valley weight of m=2,3: {f(Pw[1, 1:3])}")
print("K=0 delta 0.5 Ry: E (Ry) | P(centre) P(valley) P(-valley)")
for m in range(3):
    print(f"m={m+1}: {Ed[m]:.6f} | {Pd[0, m]:.6e} {f(Pd[1:, m])}")
print("all tests passed")
```

It prints:

```
a = 5.0 bohr, sigma = 1.5 bohr, D = 1.0 Ry, delta = 0.5 Ry
Ecut = 30.0 Ry, M = [[1, 1], [-1, 2]], N = 3
areas: primitive 21.6506, supercell 64.9519 bohr^2
|b| = 1.45104, |B| = 0.83776 1/bohr
B1 = (0.83776 0.00000), B2 = (-0.41888 0.72552) 1/bohr
mean depth Dbar = 1.166667 Ry
V(0) = -0.380898, V(b1) = -0.116533, V(B1) = -0.036666 Ry
K = 0.1 B1 + 0.25 B2 = (-0.02094 0.18138) 1/bohr; supercell PWs = 156
k1 = K + [0, 0].B = (-0.02094 0.18138) 1/bohr, |k|^2 = 0.03334 Ry
k2 = K + [0, -1].B = (0.39794 -0.54414) 1/bohr, |k|^2 = 0.45444 Ry
k3 = K + [-1, -1].B = (-0.43982 -0.54414) 1/bohr, |k|^2 = 0.48953 Ry
state m: E (Ry) | P(k1) P(k2) P(k3) | sum
m=1: -0.428224 | 0.904144 0.048846 0.047011 | 1.000000
m=2: -0.081836 | 0.097261 0.512053 0.390686 | 1.000000
m=3: 0.054803 | 0.000486 0.440308 0.559205 | 1.000000
m=4: 0.342654 | 0.002746 0.018026 0.979228 | 1.000000
m=5: 0.386304 | 0.003385 0.972621 0.023993 | 1.000000
m=6: 0.639340 | 0.002337 0.823578 0.174085 | 1.000000
E1 E2 E3 = -5.8263 -1.1134 0.7456 eV
m=1 largest |C|^2 in coset of k1: 0.875518 0.007947 0.006086
m=1 largest |C|^2 in coset of k2: 0.028520 0.011600 0.007296
m=1 largest |C|^2 in coset of k3: 0.025152 0.013694 0.006741
sum_m P(k_i), all m: 55.000000 51.000000 50.000000; N_PW = [55, 51, 50]
estimate area*Ecut/(4 pi) = 51.69
sum_m P(k_i) at Ecut = 20 Ry: 36.0000 33.0000 33.0000
max change of P, m<=4, Ecut 20 vs 30 Ry: 2.3e-07
sum over m<=3 of P(k_i): 1.001891 1.001207 0.996902; total 3.000000
sum over m<=3 of |<k_i,1|Km>|^2: 0.996958 0.992856 0.990870
sum_m P E_m: 852.5676 734.4699 704.6735 Ry
sum_g |k+g|^2: 873.5170 753.8957 723.7184 Ry
band 1 of Vbar = first moment: -0.393065 -0.032394 -0.014308 Ry
band 1 variance <dV^2>: 0.013261 0.018423 0.019313 Ry^2
band 1 rms width: 0.11516 0.13573 0.13897 Ry = 1.5668 1.8467 1.8908 eV
perfect supercell lowest E at K: -0.326037 0.050241 0.071323 0.394019 Ry
1-P_1(k1), delta 0.01 Ry: full 2.50082e-05, 2nd order 2.47868e-05, rel -0.0089
1-P_1(k1), delta 0.02 Ry: full 1.01284e-04, 2nd order 9.95053e-05, rel -0.0176
1-P_1(k1), delta 0.5 Ry: full 0.095856, 2nd order 0.074060
K=0 perfect: E1..E4 = -0.358181 0.149725 0.149725 0.466453 Ry
K=0 perfect, pair rotated by 30 deg: valley weights 0.250000 0.750000
K=0 delta 0.001 Ry: E3-E2 = 3.7631e-04 Ry
K=0 delta 0.001 Ry: valley weight of m=2,3: 0.500000 0.500000
K=0 delta 0.5 Ry: E (Ry) | P(centre) P(valley) P(-valley)
m=1: -0.454747 | 9.317755e-01 0.034112 0.034112
m=2: -0.020576 | 7.251430e-02 0.463743 0.463743
m=3: 0.147631 | 3.709638e-07 0.500000 0.500000
all tests passed
```
